# Why heavier doping barely helps a fully depleted thin-film transistor: test program

```python
# Result under test: in a fully depleted double-gate film the decay length of
# source/drain influence, lam = 1/q with tan(q a) tan(q b) = k_ox/k_si, does not
# contain the doping, and drain-induced barrier lowering (DIBL) at equal current
# hardly changes with doping; in bulk silicon the decay length does change.
# Symbols: a = half film thickness, b = insulator thickness, L = gate length,
# psi = potential (V) from the intrinsic level aligned with the source Fermi
# level, vg = gate voltage for a midgap metal, vd = drain voltage.
# Lengths are in nm, densities in nm^-3 (1e-3 nm^-3 = 1e18 cm^-3).
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9
COUL = 4 * np.pi * HARTREE * BOHR              # 4 pi in atomic units, in V nm
HB2M = HARTREE * BOHR**2                      # hbar^2/m0 in eV nm^2
assert abs(COUL / (sc.e / sc.epsilon_0 * 1e9) - 1) < 1e-8
KB = sc.k / sc.e
TEMP = 300.0
VT = KB * TEMP
K_SI, K_OX, GAP = 11.7, 3.9, 1.12             # rough silicon and SiO2 values
NC300 = 2.8e-2                                # band density, both bands, rough
VS = GAP / 2                                  # source Fermi level at band edge
MOB = 0.02                                    # m^2/(V s), rough
M_T, M_L = 0.19, 0.92                         # rough electron masses
T_SI, T_OX, LEN = 6.0, 1.5, 20.0
VD_LO, VD_HI = 0.05, 0.60
I_CRIT = 0.1                                  # uA/um
LIGHT, MIDDLE, HEAVY = 1e-5, 1e-3, 5e-3
NI = NC300 * np.exp(-GAP / 2 / VT)


class Film:
    """Mode-series solution in the depleted film."""

    def __init__(self, t=T_SI, b=T_OX, length=LEN, modes=60):
        a = t / 2

        def match(q):
            return (K_SI * np.sin(q*a) * np.sin(q*b)
                    - K_OX * np.cos(q*a) * np.cos(q*b))
        unit = np.pi / (a + b)
        q = np.array([brentq(match, m*unit, (m+1)*unit, xtol=1e-14)
                      for m in range(modes)])
        norm = (K_SI * (a/2 + np.sin(2*q*a)/(4*q))
                + K_OX * (np.cos(q*a)/np.sin(q*b))**2
                * (b/2 - np.sin(2*q*b)/(4*q)))
        self.h = K_OX * np.cos(q*a) / (q**2 * b * norm)
        self.wm = np.sin(q*a) / (q**3 * norm)
        self.lam, self.t, self.length = 1/q[0], t, length
        self.x = np.linspace(0, a, 13)
        self.y = np.linspace(0, length, int(round(length/0.25)) + 1)
        shape = np.cos(np.outer(self.x, q))
        qy = np.outer(q, self.y)
        ql = (q * length)[:, None]
        decay = (np.exp(-qy) - np.exp(qy - 2*ql)) / (1 - np.exp(-2*ql))
        self.src = (shape * self.h) @ decay
        self.drn = self.src[:, ::-1]
        self.w1d = (a*a - self.x**2)/(2*K_SI) + a*b/K_OX
        self.w = self.w1d[:, None] - (shape*self.wm) @ (decay + decay[:, ::-1])

    def psi(self, vg, vd, dop):
        return (vg + (VS-vg)*self.src + (VS+vd-vg)*self.drn
                - COUL*dop*self.w)


def log_current(psi, film, vd, temp=TEMP, model='diffusive'):
    """log10 of subthreshold current per width in uA/um."""
    vt = KB * temp
    if model == 'quantum':                    # lowest subband, first order
        wt = np.cos(np.pi * film.x / film.t)**2
        wt[0] /= 2
        mean = wt @ psi / wt.sum()
        e1 = HB2M * np.pi**2 / (2 * M_L * film.t**2)
        dos = 2 * M_T * vt / (np.pi * HB2M)
        sheet = dos * np.exp((mean - e1 - GAP/2) / vt)
    else:
        nc = NC300 * (temp/300)**1.5
        sheet = 2*trapezoid(nc*np.exp((psi - GAP/2)/vt), film.x, axis=0)
    factor = 1 - np.exp(-vd/vt)
    if model == 'ballistic':
        speed = np.sqrt(sc.k*temp / (2*np.pi*M_T*sc.m_e))
        return np.log10(sc.e * sheet.min()*1e18 * speed * factor)
    return np.log10(sc.e * MOB * vt * factor * 1e27
                    / trapezoid(1/sheet, film.y))


def threshold(film, vd, dop, **kw):
    goal = np.log10(I_CRIT * LEN / film.length)
    return brentq(lambda vg: log_current(film.psi(vg, vd, dop), film, vd, **kw)
                  - goal, -0.8, 1.2)


def dibl(film, dop, **kw):
    return 1e3 * (threshold(film, VD_LO, dop, **kw)
                  - threshold(film, VD_HI, dop, **kw)) / (VD_HI - VD_LO)


def swing(film, dop):
    vg = threshold(film, VD_HI, dop)
    up, down = (log_current(film.psi(vg+s, VD_HI, dop), film, VD_HI)
                for s in (0.005, -0.005))
    return 10 / (up - down)


def transverse(widths, kappas, silicon):
    """Finite-volume operator across the layers, on all nodes."""
    n = len(widths) + 1
    stiff, mass, sil = np.zeros((n, n)), np.zeros(n), np.zeros(n)
    for c, (d, k, s) in enumerate(zip(widths, kappas, silicon)):
        stiff[c:c+2, c:c+2] += k/d * np.array([[1, -1], [-1, 1]])
        mass[c:c+2] += k*d/2
        sil[c:c+2] += s*d/2
    return stiff, mass, sil


STEP = 0.25
NF, NO, NY = 12, 6, 79
A_X, M_X, S_X = transverse([STEP]*(NF+NO), [K_SI]*NF + [K_OX]*NO,
                           [1]*NF + [0]*NO)
NX = NF + NO
LAP_Y = sparse.diags([-np.ones(NY-1), 2*np.ones(NY), -np.ones(NY-1)],
                     [-1, 0, 1]) / STEP
GRID = (sparse.kron(sparse.csr_matrix(A_X[:NX, :NX]), STEP*sparse.eye(NY))
        + sparse.kron(sparse.diags(M_X[:NX]), LAP_Y)).tocsc()
END_SHAPE = np.clip((T_SI/2 + T_OX - STEP*np.arange(NX)) / T_OX, 0, 1)


def grid_psi(vg, vd, dop, mobile):
    """Two-dimensional finite differences, optionally with mobile carriers."""
    left = vg + (VS-vg)*END_SHAPE
    right = vg + (VS+vd-vg)*END_SHAPE
    rhs = np.zeros((NX, NY)) + (-A_X[:NX, NX]*vg*STEP)[:, None]
    rhs[:, 0] += M_X[:NX]*left/STEP
    rhs[:, -1] += M_X[:NX]*right/STEP
    cell = np.repeat(COUL*S_X[:NX]*STEP, NY)
    rhs = rhs.ravel()
    psi = spsolve(GRID, rhs - cell*dop)
    if mobile:
        top = np.argmin(psi[:NY])
        fermi = np.tile(np.where(np.arange(NY) > top, vd, 0.0), NX)
        for _ in range(80):
            n = NC300*np.exp((psi - fermi - GAP/2)/VT)
            p = NC300*np.exp((-psi - GAP/2)/VT)
            resid = GRID @ psi - rhs + cell*(dop + n - p)
            jac = (GRID + sparse.diags(cell*(n+p)/VT)).tocsc()
            change = spsolve(jac, resid)
            psi = psi - change
            if np.abs(change).max() < 1e-10:
                break
        else:
            raise RuntimeError('Newton iteration did not converge')
    full = np.column_stack([left, psi.reshape(NX, NY), right])
    return full[:NF+1]


def bulk_decay(dop, surface):
    """Decay length in bulk silicon with hole screening, and plane estimate."""
    phi_f = VT*np.log(dop/NI)
    depth = np.sqrt(2*K_SI*(surface+phi_f)/(COUL*dop))
    debye = np.sqrt(K_SI*VT/(COUL*dop))
    cells, ox = 400, 12
    d = (depth + 10*debye)/cells
    stiff, mass, sil = transverse([T_OX/ox]*ox + [d]*cells,
                                  [K_OX]*ox + [K_SI]*cells, [0]*ox + [1]*cells)
    inner = slice(ox+1, ox+cells)
    x = d*np.arange(1, cells)
    psi = -phi_f + (surface+phi_f)*np.clip(1 - x/depth, 0, None)**2
    edge = np.zeros(cells-1)
    edge[0], edge[-1] = K_SI/d*surface, -K_SI/d*phi_f
    for _ in range(300):
        p, n = NI*np.exp(-psi/VT), NI*np.exp(psi/VT)
        resid = stiff[inner, inner] @ psi - edge + COUL*sil[inner]*(dop+n-p)
        jac = stiff[inner, inner] + np.diag(COUL*sil[inner]*(n+p)/VT)
        change = np.linalg.solve(jac, resid)
        psi = psi - np.clip(change, -4*VT, 4*VT)
        if np.abs(change).max() < 1e-9:
            break
    else:
        raise RuntimeError('bulk iteration did not converge')
    carriers = np.zeros(len(mass))
    carriers[ox] = 2*NI*np.cosh(surface/VT)
    carriers[inner] = 2*NI*np.cosh(psi/VT)
    op = stiff + np.diag(COUL*sil*carriers/VT)
    low = eigh(op[1:-1, 1:-1], np.diag(mass[1:-1]), eigvals_only=True,
               subset_by_index=[0, 0])[0]
    q = brentq(lambda k: K_SI*np.sin(k*T_OX)*np.cos(k*depth)
               + K_OX*np.cos(k*T_OX)*np.sin(k*depth),
               np.pi/(2*depth), np.pi/depth)
    return depth, 1/np.sqrt(low), 1/q


film = Film()
lam = film.lam

# Decay length from diagonalization of the layered operator
low = eigh(A_X[:NX, :NX], np.diag(M_X[:NX]), eigvals_only=True)[0]
assert abs(lam*np.sqrt(low) - 1) < 0.005

# Series and one-mode barrier against finite differences
vg_ref = threshold(film, VD_HI, LIGHT)
lowering, barrier_error = {}, 0.0
for dop in (LIGHT, HEAVY):
    tops = []
    for vd in (VD_LO, VD_HI):
        ref = grid_psi(vg_ref, vd, dop, False)
        gap_series = np.abs(ref - film.psi(vg_ref, vd, dop))[:, 8:-8].max()
        assert gap_series < 2e-3
        amp_s = (VS-vg_ref)*film.h[0] + COUL*dop*film.wm[0]
        amp_d = amp_s + vd*film.h[0]
        ch, sh = np.cosh(LEN/lam), np.sinh(LEN/lam)
        one_mode = (vg_ref - COUL*dop*film.w1d[0]
                    + np.sqrt(2*amp_s*amp_d*ch - amp_s**2 - amp_d**2)/sh)
        barrier_error = max(barrier_error, abs(one_mode - ref[0].min()))
        tops.append(ref[0].min())
    lowering[dop] = 1e3*(tops[1] - tops[0])
assert barrier_error < 2e-3
assert lowering[HEAVY] > lowering[LIGHT]

# Nonlinear solution with electrons and holes: decay length and DIBL
lam_full, dibl_full, hole_share = {}, {}, 0.0
for dop in (LIGHT, HEAVY):
    gates = []
    for vd in (VD_LO, VD_HI):
        start = threshold(film, vd, dop)
        gates.append(brentq(lambda vg: log_current(
            grid_psi(vg, vd, dop, True), film, vd) - np.log10(I_CRIT),
            start-0.1, start+0.25, xtol=1e-6))
    dibl_full[dop] = 1e3*(gates[0]-gates[1])/(VD_HI-VD_LO)
    high = grid_psi(gates[1], VD_HI, dop, True)
    diff = (high - grid_psi(gates[1], VD_HI-0.05, dop, True))[0]
    lam_full[dop] = 3.0/np.arccosh((diff[52]+diff[28])/(2*diff[40]))
    assert abs(lam_full[dop]/lam - 1) < 0.02
    hole_share = max(hole_share, NI*np.exp(-high.min()/VT)/dop)
assert abs(lam_full[HEAVY]/lam_full[LIGHT] - 1) < 0.01
assert hole_share < 1e-6

# Main comparison at equal current
long_film, thin_film = Film(length=60.0), Film(t=5.0)
rows = []
for dop in (LIGHT, MIDDLE, HEAVY):
    v_lo = threshold(film, VD_LO, dop)
    roll = 1e3*(threshold(long_film, VD_LO, dop) - v_lo)
    rows.append((dop*1e21, v_lo, dibl(film, dop), swing(film, dop), roll))
d_light, d_heavy, d_thin = rows[0][2], rows[2][2], dibl(thin_film, LIGHT)
assert abs(d_heavy/d_light - 1) < 0.10
assert d_light - d_thin > abs(d_heavy - d_light)

# Bulk contrast at the same barrier potential
surface = film.psi(rows[0][1], VD_LO, LIGHT)[0].min()
bulk = {dop: bulk_decay(dop, surface) for dop in (5e-4, HEAVY)}
for depth, screened, plane in bulk.values():
    assert abs(screened/plane - 1) < 0.15
assert bulk[5e-4][1]/bulk[HEAVY][1] > 2

# Sizes of neglected effects
vg_h = threshold(film, VD_HI, HEAVY)
psi_h = film.psi(vg_h, VD_HI, HEAVY)
line = grid_psi(vg_h, VD_HI, HEAVY, False)[0]
f_src, f_drn = (line[0]-line[1])/STEP, (line[-1]-line[-2])/STEP
w_src, w_drn = (K_SI*f/(COUL*0.1) for f in (f_src, f_drn))
stretched = Film(length=LEN + w_src + w_drn)
j = np.argmin(psi_h[0])
curve = (psi_h[0, j+1] - 2*psi_h[0, j] + psi_h[0, j-1])/STEP**2
theta = np.sqrt(HB2M/M_T*curve)/(2*VT)
assert theta < np.pi
e1 = HB2M*np.pi**2/(2*M_L*T_SI**2)
escape = (e1*sc.e/(np.pi*sc.hbar)*np.exp(-2*T_OX*np.sqrt(2*0.5*3.1/HB2M))
          * (LEN*1e-9)**2/(MOB*VT))
atoms = HEAVY*T_SI*LEN*30.0
shift = rows[2][1] - rows[0][1]
variants = {
    'mobile charge': (dibl_full[LIGHT], dibl_full[HEAVY]),
    'contact depletion': tuple(dibl(stretched, n) for n in (LIGHT, HEAVY)),
    'lowest subband': tuple(dibl(film, n, model='quantum')
                            for n in (LIGHT, HEAVY)),
    'ballistic': tuple(dibl(film, n, model='ballistic')
                       for n in (LIGHT, HEAVY)),
    '358 K': tuple(dibl(film, n, temp=358.0) for n in (LIGHT, HEAVY))}
for pair in variants.values():
    assert abs(pair[1]/pair[0] - 1) < 0.15
leak = 10**(log_current(film.psi(vg_ref, VD_HI, LIGHT), film, VD_HI)
            - log_current(film.psi(vg_ref, VD_HI, HEAVY), film, VD_HI))
u_mean = trapezoid(film.w1d, film.x)/(T_SI/2)

print(f'film, oxide, gate length: {T_SI}, {T_OX}, {LEN} nm')
print(f'permittivities Si, SiO2: {K_SI}, {K_OX}; gap {GAP} eV')
print(f'source potential {VS:.2f} V; kT {VT*1e3:.2f} meV at {TEMP:.0f} K')
print(f'drain voltages {VD_LO}, {VD_HI} V; criterion {I_CRIT} uA/um')
print(f'mobility {MOB*1e4:.0f} cm2/Vs; band density {NC300*1e21:.1e} cm^-3')
print(f'decay length: {lam:.3f} nm = {lam/BOHR:.1f} bohr')
print(f'L/lambda {LEN/lam:.2f}; exp(-L/2lambda) {np.exp(-LEN/2/lam):.4f}')
print(f'full solution, lambda at 1e16: {lam_full[LIGHT]:.3f} nm')
print(f'full solution, lambda at 5e18: {lam_full[HEAVY]:.3f} nm')
print(f'h1 {film.h[0]:.4f}; w1 {film.wm[0]:.4f} nm^2')
print(f'h1 times film mean of w: {film.h[0]*u_mean:.4f} nm^2')
for dop in (MIDDLE, HEAVY):
    print(f'doping bow at {dop*1e21:.0e} cm^-3: '
          f'{1e3*COUL*dop*T_SI**2/(8*K_SI):.2f} mV')
print('N cm^-3 | VT(0.05 V) V | DIBL mV/V | swing mV/dec | roll-off mV')
for r in rows:
    print(f'{r[0]:.0e} | {r[1]:.4f} | {r[2]:.2f} | {r[3]:.2f} | {r[4]:.2f}')
print(f'ideal swing {1e3*VT*np.log(10):.2f} mV/dec')
print(f'DIBL change, 1e16 to 5e18: {100*(d_heavy/d_light-1):.1f} %')
print(f'5 nm film at 1e16: lambda {thin_film.lam:.3f} nm, '
      f'DIBL {d_thin:.2f} mV/V')
print(f'DIBL change from thinning: {100*(d_thin/d_light-1):.1f} %')
print(f'fixed gate voltage {vg_ref:.4f} V: leakage cut {leak:.1f} times')
print(f'mid-film lowering there, 1e16: {lowering[LIGHT]:.2f} mV')
print(f'mid-film lowering there, 5e18: {lowering[HEAVY]:.2f} mV')
print(f'largest one-mode barrier error: {1e3*barrier_error:.2f} mV')
print(f'bulk surface potential: {surface:.3f} V')
for dop, (depth, screened, plane) in bulk.items():
    print(f'bulk {dop*1e21:.0e} cm^-3: W {depth:.1f} nm, '
          f'lambda {screened:.2f} nm, plane {plane:.2f} nm')
print('DIBL in mV/V with each effect, at 1e16 | 5e18 cm^-3:')
for name, pair in variants.items():
    print(f'  {name}: {pair[0]:.2f} | {pair[1]:.2f}')
print(f'contact depletion at 1e20: {w_src:.2f}, {w_drn:.2f} nm')
print(f'field at drain, mid-film: {10*f_drn:.2f} MV/cm')
print(f'oxide field at drain end: {10*(VS+VD_HI-vg_h)/T_OX:.2f} MV/cm')
print(f'gap minus channel-drain drop: '
      f'{GAP-(VS+VD_HI-psi_h.min()):.3f} eV')
print(f'source-drain tunnelling factor: {theta/np.sin(theta):.2f}')
print(f'subband energy: {1e3*e1:.1f} meV')
print(f'gate escape chance per transit: {escape:.1e}')
print(f'barrier density / band density: '
      f'{np.exp((psi_h[:, j].max()-GAP/2)/VT):.1e}')
print(f'largest hole density / doping: {hole_share:.1e}')
print(f'threshold shift, 1e16 to 5e18: {1e3*shift:.1f} mV')
print(f'dopants at 5e18, 30 nm width: {atoms:.1f}')
print(f'threshold scatter estimate: {1e3*shift/np.sqrt(atoms):.1f} mV')
print('all good')
```

Printed output:

```
film, oxide, gate length: 6.0, 1.5, 20.0 nm
permittivities Si, SiO2: 11.7, 3.9; gap 1.12 eV
source potential 0.56 V; kT 25.85 meV at 300 K
drain voltages 0.05, 0.6 V; criterion 0.1 uA/um
mobility 200 cm2/Vs; band density 2.8e+19 cm^-3
decay length: 4.151 nm = 78.4 bohr
L/lambda 4.82; exp(-L/2lambda) 0.0899
full solution, lambda at 1e16: 4.155 nm
full solution, lambda at 5e18: 4.155 nm
h1 1.0940; w1 1.5403 nm^2
h1 times film mean of w: 1.5423 nm^2
doping bow at 1e+18 cm^-3: 6.96 mV
doping bow at 5e+18 cm^-3: 34.80 mV
N cm^-3 | VT(0.05 V) V | DIBL mV/V | swing mV/dec | roll-off mV
1e+16 | 0.2453 | 106.79 | 77.17 | 77.00
1e+18 | 0.2711 | 106.19 | 77.08 | 76.48
5e+18 | 0.3730 | 103.40 | 76.61 | 74.56
ideal swing 59.53 mV/dec
DIBL change, 1e16 to 5e18: -3.2 %
5 nm film at 1e16: lambda 3.747 nm, DIBL 82.04 mV/V
DIBL change from thinning: -23.2 %
fixed gate voltage 0.1866 V: leakage cut 50.5 times
mid-film lowering there, 1e16: 39.61 mV
mid-film lowering there, 5e18: 42.07 mV
largest one-mode barrier error: 0.16 mV
bulk surface potential: 0.311 V
bulk 5e+17 cm^-3: W 44.5 nm, lambda 15.54 nm, plane 15.58 nm
bulk 5e+18 cm^-3: W 14.6 nm, lambda 5.87 nm, plane 5.90 nm
DIBL in mV/V with each effect, at 1e16 | 5e18 cm^-3:
  mobile charge: 107.85 | 104.34
  contact depletion: 87.29 | 84.64
  lowest subband: 109.10 | 108.84
  ballistic: 90.25 | 87.00
  358 K: 117.32 | 114.39
contact depletion at 1e20: 0.47, 1.18 nm
field at drain, mid-film: 1.83 MV/cm
oxide field at drain end: 5.63 MV/cm
gap minus channel-drain drop: 0.254 eV
source-drain tunnelling factor: 1.19
subband energy: 11.4 meV
gate escape chance per transit: 2.1e-08
barrier density / band density: 4.2e-05
largest hole density / doping: 2.7e-11
threshold shift, 1e16 to 5e18: 127.6 mV
dopants at 5e18, 30 nm width: 18.0
threshold scatter estimate: 30.1 mV
all good
```
